# Spinning limit and sensitivity of a 0.7 mm magic-angle rotor

## Problem

In magic-angle spinning a solid sample is packed into a small hollow cylinder, the rotor, which a gas jet drives about an axis tilted at the magic angle to the magnetic field. A rotor of outer diameter \(d=0.7\) mm spins at \(\nu_r=111\) kHz.

(a) Find its rim speed and compare it with the speed of the driving gas, nitrogen supplied at 293 K. Is the speed of sound a strict limit?

(b) Find the largest hoop stress, that is, the largest tension around the circumference of the wall. What spinning frequency does the strength of the wall allow?

(c) Faster spinning at a given rim speed needs a smaller rotor. How much sample volume and how much signal-to-noise ratio are lost relative to rotors of 1.3 mm and 3.2 mm with the same shape?

Use a model ceramic with round parameters: density \(\rho=6000\ \mathrm{kg/m^3}\), Poisson ratio \(\mu=0.3\), and ratio of inner to outer radius \(x=a/b=0.7\), where \(b=d/2\). The filling has density \(\rho_s=1200\ \mathrm{kg/m^3}\) and length \(2d\). Consider working stresses \(S\) of 500 and 1000 MPa. For nitrogen take the heat-capacity ratio \(\gamma=1.4\) and molar mass \(M=0.028\) kg/mol. SI units are natural here.

## Solution

### (a) Rim speed and gas drive

A point on the rim travels the circumference \(\pi d\) in each turn, so

\[
v=\pi d\nu_r=\pi(0.7\times10^{-3}\ \mathrm m)(111\times10^{3}\ \mathrm{s^{-1}})=244\ \mathrm{m/s}.
\]

In sound of ordinary frequency, the compressed and expanded regions of the gas lie too far apart for appreciable heat to flow between them within one period. Along an adiabat \(p\propto\rho_g^\gamma\), where \(\rho_g\) is the gas density, and the ideal-gas law gives \(p/\rho_g=RT/M\). Hence

\[
c^2=\left(\frac{\partial p}{\partial\rho_g}\right)_{\rm ad}=\frac{\gamma p}{\rho_g}=\frac{\gamma RT}{M},
\]

which gives \(c_0=349\) m/s at the supply temperature. The rim moves at 0.70 of this speed.

The quantity that matters for the drive is the jet speed \(u\). In steady flow without heat exchange, the gas pays for its kinetic energy with enthalpy. With specific heat \(c_p=\gamma R/[(\gamma-1)M]\) per unit mass and supply temperature \(T_0\),

\[
\tfrac12u^2=c_p(T_0-T)=\frac{c_0^2-c^2}{\gamma-1}.
\]

The mass flow \(\rho_g uA\) is the same at every cross-section \(A\) of the nozzle. As the nozzle narrows, \(\rho_g u\) must grow, and this can continue only until \(\rho_g u\) reaches its maximum. There \(du/u=-d\rho_g/\rho_g\). The differential energy balance for frictionless adiabatic flow is \(u\,du=-dp/\rho_g=-c^2d\rho_g/\rho_g\). Together they give \(u\,du=c^2du/u\), so \(u=c\) at maximum flux. Putting \(c=u\) into the energy equation,

\[
(\gamma-1)u^2=2c_0^2-2u^2,
\qquad
u_*=c_0\sqrt{\frac{2}{\gamma+1}}=319\ \mathrm{m/s}.
\]

This is lower than \(c_0\) because the gas has cooled while accelerating. At this point \(T/T_0=2/(\gamma+1)\), so the nozzle reaches \(u_*\) only if the supply pressure is at least \([(\gamma+1)/2]^{\gamma/(\gamma-1)}=1.89\) times the pressure at the exit. A weaker supply gives a slower jet, for example 258 m/s at a pressure ratio of 1.5.

Now let a parcel of gas of mass \(m\) strike a blade moving in the same direction at speed \(v\). If it sticks, it transfers momentum \(m(u-v)\). If it rebounds, its velocity relative to a heavy blade reverses and it transfers \(2m(u-v)\). Both vanish at \(v=u\): a jet cannot push a blade that already moves as fast as the jet. If the blades sit at the rim, the drive ceiling is therefore

\[
\nu_{\rm gas}=\frac{u_*}{\pi d}=145\ \mathrm{kHz}.
\]

Using \(c_0\) in place of \(u_*\) would give 159 kHz. At 111 kHz the ratio \(v/u_*\) is 0.77, so each parcel delivers \(1-0.77=0.23\) of the push it gives to a blade at rest. Since some push is needed to balance drag, the actual top speed lies below the ceiling.

The speed of sound thus sets a scale, not a strict barrier. The value \(u_*\) belongs to a converging nozzle. Gas that leaves it above the surrounding pressure can expand and accelerate further. Loss-free expansion through a pressure ratio of 3 gives at most 405 m/s (184 kHz), and through a ratio of 5 at most 474 m/s (215 kHz). How much of this reaches the blades depends on the nozzle and is not calculated here. A warmer or lighter gas raises \(u_*\), as \(\sqrt{T_0/M}\) if \(\gamma\) is the same, and blades at a radius different from \(b\) change the relation between jet speed and rotation.

### (b) Hoop stress and strength

**Thin ring.** Consider a ring of radius \(r\) and wall cross-section \(A\), turning at \(\omega=2\pi\nu_r\). A piece subtending the small angle \(d\phi\) has mass \(\rho Ar\,d\phi\). The tensions \(\sigma A\) at its two ends have an inward resultant \(2\sigma A\sin(d\phi/2)=\sigma A\,d\phi\), which must supply the centripetal force:

\[
\sigma A\,d\phi=(\rho Ar\,d\phi)\,\omega^2r
\quad\Rightarrow\quad
\sigma=\rho v^2 .
\]

The radius has dropped out except through \(v\). For the model ceramic the stress is 358 MPa.

**Thick wall.** The real wall is not thin, and the sample presses on it. Treat the wall as a long, isotropic, elastic cylinder, away from its ends, with radial displacement \(u(r)\) (no longer the jet speed) and a uniform axial strain \(e\). The strains are \(\varepsilon_r=u'\), \(\varepsilon_\theta=u/r\) and \(\varepsilon_z=e\). Hooke's law reads

\[
\sigma_r=Hu'+\lambda\frac ur+\lambda e,\qquad
\sigma_\theta=H\frac ur+\lambda u'+\lambda e,\qquad
\frac{\lambda}{H}=\frac{\mu}{1-\mu},
\]

where \(H\) and \(\lambda\) are elastic constants. Tension is positive. The radial force balance of a small wall element is

\[
\frac{d(r\sigma_r)}{dr}-\sigma_\theta+\rho\omega^2r^2=0.
\]

On inserting the stresses, the terms in \(\lambda\) cancel, leaving

\[
H\left(ru''+u'-\frac ur\right)=-\rho\omega^2r^2 .
\]

The functions \(r\) and \(1/r\) make the bracket vanish, and \(r^3\) turns it into \(8r^2\). The general solution is therefore

\[
u=c_1r+\frac{c_2}{r}-\frac{\rho\omega^2r^3}{8H}.
\]

Substituting it in Hooke's law and collecting the constants into \(C\) and \(D\),

\[
\sigma_r=C-\frac D{r^2}-\alpha\rho\omega^2r^2,\qquad
\sigma_\theta=C+\frac D{r^2}-\beta\rho\omega^2r^2,
\]

\[
\alpha=\frac{3H+\lambda}{8H}=\frac{3-2\mu}{8(1-\mu)},\qquad
\beta=\frac{H+3\lambda}{8H}=\frac{1+2\mu}{8(1-\mu)} .
\]

The outer surface is free, \(\sigma_r(b)=0\), if the gas pressure is neglected (3 bar outside would lower the hoop stress by about 1 MPa). The sample exerts a pressure \(P\) on the inner surface, so \(\sigma_r(a)=-P\). Subtracting the first condition from the second eliminates \(C\) and gives \(D\); the first then gives \(C\):

\[
D=\alpha\rho\omega^2a^2b^2+\frac{Pa^2b^2}{b^2-a^2},\qquad
C=\alpha\rho\omega^2(a^2+b^2)+\frac{Pa^2}{b^2-a^2}.
\]

The axial strain \(e\) entered only through \(C\), which the surface conditions have fixed. Stretching the rotor uniformly along its axis therefore leaves the hoop stress unchanged. Since \(D\) and \(\beta\) are positive, \(\sigma_\theta\) falls with increasing \(r\), and its maximum is at the inner surface:

\[
\sigma_\theta(a)=\rho\omega^2\left[2\alpha b^2+(\alpha-\beta)a^2\right]+P\,\frac{b^2+a^2}{b^2-a^2}.
\]

**Pressure of the filling.** Let the pressure around the circumference in the powder be \(q\) times the radial pressure \(P_r\), with \(0\le q\le1\). The same force balance, with pressures counted positive, is

\[
\frac{d(rP_r)}{dr}=qP_r+\rho_s\omega^2r^2 .
\]

Trying \(P_r=Kr^2\) gives \(3K=qK+\rho_s\omega^2\), hence \(P_r=\rho_s\omega^2r^2/(3-q)\). The homogeneous solution \(r^{q-1}\) is dropped: it diverges on the axis for \(q<1\), and for \(q=1\) it is a constant pressure that a loosely packed sample does not have. The largest wall pressure in this family is that of a fluid-like filling, \(q=1\):

\[
P=\tfrac12\rho_s\omega^2a^2 .
\]

I use this upper estimate. Dividing the hoop stress by \(\rho v^2=\rho\omega^2b^2\) gives \(\sigma_{\max}=k\rho v^2\) with

\[
k=\underbrace{\frac{(3-2\mu)+(1-2\mu)x^2}{4(1-\mu)}}_{\text{wall}}
+\underbrace{\frac{\rho_s}{2\rho}\,\frac{x^2(1+x^2)}{1-x^2}}_{\text{filling}} .
\]

For an empty rotor with \(x\to1\) the numerator becomes \(4(1-\mu)\), so \(k\to1\) and the thin-ring result returns. With \(x^2=0.49\),

\[
k=\frac{2.4+0.4(0.49)}{2.8}+0.1\,\frac{0.49(1.49)}{0.51}=0.927+0.143=1.070 .
\]

The wall's own inertia contributes 331 MPa and the filling 51 MPa, in total 383 MPa. The thin-ring estimate, \(k=1\), is 7% below this total. Two corrections of opposite sign partly cancel here: the thickness of the wall lowers \(k\) by 0.07, while the load of the filling raises it by 0.14. The first is itself a net effect. Integrating the force balance across an empty wall gives a mean hoop stress of \((1+x+x^2)/3=0.73\) times \(\rho v^2\), less than for a thin ring because most of the wall moves more slowly than the rim. The stress is shared unevenly, however, and reaches 0.93 times \(\rho v^2\) at the inner surface. A separate minimisation of the elastic energy gives the same 383 MPa. It also shows that, in the cases tested, no radial or axial stress exceeds this hoop stress, even with the filling pressing on end caps.

**Strength ceiling.** Setting \(k\rho v^2=S\),

\[
\nu_{\rm str}=\frac1{\pi d}\sqrt{\frac{S}{k\rho}} .
\]

For \(S=500\) MPa the rim may reach \(\sqrt{5\times10^8/(1.070\times6000)}=279\) m/s, which means 127 kHz. This is below the gas ceiling, so strength sets the limit. For \(S=1000\) MPa the strength ceiling rises by \(\sqrt2\) to 179 kHz, and a jet of speed \(u_*\) limits the rotor at 145 kHz. This order holds only if the jet does not accelerate much beyond the nozzle: loss-free expansion through a pressure ratio above 2.8 would exceed the 395 m/s allowed by the wall, and strength would again set the limit. In this model the two mechanisms have similar ceilings, and which one acts first depends on the working stress. That stress must include a margin for flaws, fatigue and stress concentrations, none of which is calculated here.

Both ceilings restrict \(v\), so for rotors of one shape and material, driven at the rim by a jet of speed \(u_*\),

\[
\nu_{\max}=\frac{\min\left(u_*,\sqrt{S/k\rho}\right)}{\pi d}\propto\frac1d .
\]

The rim speed of 244 m/s is thus an operating point below both ceilings, not a universal constant. Bearing instability and frictional heating may intervene earlier.

**A thinner wall.** One might seek more sample space by raising \(x\) to 0.85. The cross-section of the sample grows by \((0.85/0.7)^2=1.47\), but \(k\) rises to 1.41, since a thin wall must still hold the filling. For \(S=500\) MPa the permitted rim speed becomes \(\sqrt{5\times10^8/(1.41\times6000)}=243\) m/s. The rotor would then have no margin left at 111 kHz.

### (c) Volume and sensitivity

The sample volume is

\[
V=\pi a^2(2d)=\frac{\pi x^2d^3}{2},
\]

which is 0.264 microlitre for the 0.7 mm rotor. At fixed shape \(V\propto d^3\). The signal-to-noise ratio follows a different power, because a small coil couples more strongly to each nucleus.

**Signal.** Represent a nuclear moment \(m\) by a tiny loop of area \(A_m\) carrying current \(I\), so that \(m=IA_m\). A current \(i\) in the receiver coil produces a field \(B_1\) at the loop and sends flux \(B_1A_m\) through it, for a loop facing along the field. Their mutual inductance is \((B_1/i)A_m\). Mutual inductance is the same in both directions, so the loop sends flux \((B_1/i)A_mI=(B_1/i)m\) through the coil. Precession at angular frequency \(\omega_0\) makes this flux oscillate and induces a voltage of amplitude \(\omega_0(B_1/i)m\). Summed over the sample, at fixed magnetization and field strength,

\[
\text{signal}\propto V\,\frac{B_1}{i}.
\]

The tilt of the coil multiplies this by a factor independent of \(d\). By the Biot–Savart law the field of a wire element is proportional to its length divided by distance squared. If all lengths scale with \(d\), then \(B_1/i\propto1/d\).

**Noise.** Assume that thermal noise of the coil dominates. Its voltage is proportional to \(\sqrt{R_c}\), where \(R_c\) is the coil resistance, at fixed temperature and bandwidth. At radio frequency the current flows in a surface layer of skin depth \(\delta\). For wire of length \(l\), radius \(w\gg\delta\) and resistivity \(\rho_e\),

\[
R_c\simeq\frac{\rho_e l}{2\pi w\delta}.
\]

Both \(l\) and \(w\) scale with \(d\), while \(\delta\) depends on frequency and metal alone, so \(R_c\) does not change. Therefore

\[
\frac SN\propto\frac{d^3\,d^{-1}}{d^0}=d^2,\qquad
\frac{S/N}{V}\propto\frac1d .
\]

(Here \(S/N\) is the signal-to-noise ratio, not a stress.) Adding \(n\) scans multiplies the signal by \(n\) and independent noise by \(\sqrt n\). The time needed to reach a given \(S/N\), at equal repetition rate, thus varies as \((S/N)^{-2}\propto d^{-4}\).

For the step from 3.2 to 0.7 mm the size ratio is \(0.7/3.2=0.219\). The volume falls to \(0.219^3=0.0105\), but \(S/N\) falls to \(0.219^2=0.048\). All rows of the table have a rim speed of 244 m/s. The last two columns compare the 0.7 mm rotor with the rotor of that row.

| \(d\) (mm) | \(\nu_r\) (kHz) | \(V\) (microlitre) | Relative \(S/N\) of 0.7 mm | Relative time for 0.7 mm |
|---|---:|---:|---:|---:|
| 0.7 | 111 | 0.264 | 1 | 1 |
| 1.3 | 59.8 | 1.69 | 0.290 | 11.9 |
| 3.2 | 24.3 | 25.2 | 0.048 | 437 |

One hour of averaging in the 3.2 mm rotor thus corresponds to about 18 days in the 0.7 mm rotor, if nothing but size changes. In particular, the same nucleus is taken to be detected in both; detecting protons in the small rotor in place of carbon changes \(m\) and \(\omega_0\) and lies outside this comparison. The comparison assumes that there is enough material to fill either rotor. When the amount of sample is the restriction, the sensitivity per unit volume matters instead. The small rotor is then better by \(3.2/0.7=4.6\), if the sample in the large rotor experiences the average coil field. Placing it at the centre of the coil, where the field is stronger, reduces this advantage; for the coil described below the field there is 1.12 times the average and the factor becomes about 4.

**Check of the scaling.** The law \(d^2\) was tested on a six-turn coil of radius \(0.6d\), length about \(2d\) and wire radius \(0.06d\), at 400 MHz. The field was summed over the turns and the sample, and the resistance was that of an isolated round wire. From 3.2 to 0.7 mm the computed \(S/N\) ratio is 0.0471, against 0.0479 from the law; the fitted exponent is 2.01. The small difference comes from the resistance, which rises from 0.314 to 0.323 ohm as the coil shrinks. A layer of thickness \(\delta\) has area \(\pi[w^2-(w-\delta)^2]=2\pi w\delta(1-\delta/2w)\), slightly less than \(2\pi w\delta\), and the fractional deficit \(\delta/2w\) is larger for the thinner wire.

The opposite limit, \(\delta\gg w\), shows why the skin effect matters. Current then fills the wire, \(R_c=\rho_el/(\pi w^2)\propto1/d\), and

\[
\frac SN\propto\frac{d^2}{d^{-1/2}}=d^{5/2}.
\]

The same coil at 1 kHz gives the exponent 2.50. Neither calculation includes the influence of neighbouring turns on the current distribution, losses in capacitors, or preamplifier noise.

**What faster spinning can return.** The table takes equal signal decay in all rotors. Suppose instead that the signal decays as \(s(t)=e^{-t/T_2}\), is recorded until it has vanished, and is weighted by a function \(g(t)\) to optimise \(S/N\). The weighted signal is \(\int gs\,dt\), and white noise contributes a standard deviation proportional to \((\int g^2dt)^{1/2}\). By the Cauchy–Schwarz inequality their ratio is largest for \(g\propto s\), where it is proportional to

\[
\left(\int_0^\infty e^{-2t/T_2}dt\right)^{1/2}=\sqrt{\frac{T_2}{2}} .
\]

If the linewidth falls as \(1/\nu_r\), then \(T_2\propto\nu_r\propto1/d\) at fixed rim speed, and the loss softens from \(d^2\) to \(d^{3/2}\). The 0.7 mm rotor would then keep \(0.048\sqrt{4.57}=0.10\) of the \(S/N\) of the 3.2 mm rotor. This narrowing law is an assumption about the sample, not a result of the present estimate. Where the width has another origin, such as a spread of chemical shifts from disorder, faster spinning need not return this factor.

The numerical output below gives the intermediate values.

## Computed values

```
Rotor diameter: 0.7 mm; spinning: 111 kHz
Rim speed: 244.1 m/s
Nitrogen: gamma 1.4, M 0.028 kg/mol, T 293 K
Sound speed: 349.0 m/s; rim/sound: 0.699
Nozzle throat speed: 318.6 m/s; rim/throat: 0.766
Frequency at rim = sound speed: 158.7 kHz
Frequency at rim = throat speed: 144.9 kHz
Wall density: 6000 kg/m^3; filling: 1200 kg/m^3
Poisson ratio: 0.3; inner/outer radius: 0.70
Thin-ring hoop stress: 357.5 MPa
Hoop factors: wall 0.9271, filling 0.1432, total 1.0703
Hoop stress from wall: 331.5 MPa
Hoop stress from filling: 51.2 MPa
Total hoop stress, formula: 382.6 MPa
Total hoop stress, energy minimisation: 382.6 MPa
Total hoop factor at radius ratio 0.85: 1.409
Working stress 500 MPa: rim limit 279.0 m/s, frequency limit 126.9 kHz
  Lower ceiling: strength, 126.9 kHz
Working stress 1000 MPa: rim limit 394.6 m/s, frequency limit 179.4 kHz
  Lower ceiling: gas jet, 144.9 kHz
Same-shape rotors at the same rim speed (sample length = 2 diameters):
  d 0.7 mm: spin 111.0 kHz, volume 0.264 microlitre
  d 1.3 mm: spin 59.8 kHz, volume 1.691 microlitre
  d 3.2 mm: spin 24.3 kHz, volume 25.221 microlitre
0.7 mm relative to 1.3 mm: volume 0.1561, S/N 0.2899
  S/N per volume 1.86, averaging time 11.9
0.7 mm relative to 3.2 mm: volume 0.0105, S/N 0.0479
  S/N per volume 4.57, averaging time 436.7
Coil test: 400 MHz, resistivity 1.7e-08 ohm m, skin depth 3.28 micrometre
  d 0.7 mm: mean field/current 4.103 mT/A, resistance 0.3234 ohm
  d 1.3 mm: mean field/current 2.209 mT/A, resistance 0.3175 ohm
  d 3.2 mm: mean field/current 0.897 mT/A, resistance 0.3135 ohm
Computed S/N, 0.7 mm relative to 3.2 mm: 0.0471
Computed S/N exponent, thin skin: 2.010
Computed S/N exponent, current filling wire: 2.500
```
